# Interface charge and the effective work function of a bevelled oxide stack: verification in Python

```python
"""Flat-band voltage of a gate / hafnia / bevelled silicon dioxide / p-silicon stack.

Result under test (atomic units):
    W_eff = W_0 - (4 pi / kappa_ox) N_i x_h,   x_h = kappa_ox t_h / kappa_h
W_eff : flat-band voltage extrapolated to zero total equivalent thickness,
        plus the silicon work function
W_0   : gate work function including fixed interface dipoles
N_i   : positive charges per area at the hafnia-oxide interface
N_s   : positive charges per area at the oxide-silicon interface
t_h   : hafnia thickness; x_h : its equivalent oxide thickness
The reference side solves Poisson's equation by finite volumes, with linearly
screening silicon, and locates flat band by a vanishing surface potential.
Lengths passed to functions are in nm, densities in cm^-2 or cm^-3.
"""
import numpy as np
from scipy.constants import physical_constants, k, e
from scipy.integrate import quad
from scipy.linalg import solve_banded

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
BOHR_CM = BOHR_NM * 1e-7
FIELD_MV_CM = HARTREE / BOHR_CM / 1e6

# Round model parameters
K_OX, K_HF, K_SI = 3.9, 20.0, 11.7
T_HF = 3.0
T_OX = np.array([2.0, 4.0, 6.0, 8.0])
N_I, N_S = 5e12, 5e11
W_0 = 4.60
AFFINITY, GAP = 4.05, 1.12
ACCEPTORS, N_VALENCE_300 = 1e17, 3e19
TEMPERATURE = 300.0
STEP_NM = 0.05
STEP = STEP_NM / BOHR_NM
SILICON_CELLS = 2600


def silicon_work_function(temperature):
    """Nondegenerate p-silicon, fully ionized acceptors, fixed gap."""
    states = N_VALENCE_300 * (temperature / 300.0) ** 1.5
    return AFFINITY + GAP - k * temperature / e * np.log(states / ACCEPTORS)


W_S = silicon_work_function(TEMPERATURE)
INV_DEBYE2 = (4 * np.pi * ACCEPTORS * BOHR_CM**3
              / (K_SI * k * TEMPERATURE / e / HARTREE))
DEBYE = INV_DEBYE2 ** -0.5


def solve_stack(gate, t_h, t_ox, n_i=0.0, n_s=0.0, k_h=K_HF,
                bulk_h=0.0, bulk_ox=0.0, extra=(), q=0.0,
                silicon_k2=INV_DEBYE2):
    """Potential on all nodes except the grounded back, and surface index.

    extra holds (cells from hafnia-oxide interface, sheet density).
    q is a lateral wavevector in inverse bohr.
    """
    ch, co = round(t_h / STEP_NM), round(t_ox / STEP_NM)
    counts = [ch, co, SILICON_CELLS]
    kap = np.repeat([k_h, K_OX, K_SI], counts)
    k2 = np.repeat([q*q, q*q, q*q + silicon_k2], counts)
    bulk = np.repeat([bulk_h, bulk_ox, 0.0], counts) * BOHR_CM**3
    charge = 0.5 * STEP * (bulk[:-1] + bulk[1:])
    sheets = [(0, n_i), (co, n_s)] + list(extra)
    for offset, density in sheets:
        charge[ch + offset - 1] += density * BOHR_CM**2
    screen = 0.5 * STEP * (kap[:-1] * k2[:-1] + kap[1:] * k2[1:])
    band = np.zeros((3, len(charge)))
    band[0, 1:] = -kap[1:-1] / STEP
    band[1] = (kap[:-1] + kap[1:]) / STEP + screen
    band[2, :-1] = -kap[1:-1] / STEP
    rhs = 4 * np.pi * charge
    rhs[0] += kap[0] * gate / STEP
    return np.r_[gate, solve_banded((1, 1), band, rhs)], ch + co


def flatband(t_h, t_ox, **charges):
    """Flat-band voltage in volts from the zero of the surface potential."""
    phi0, surface = solve_stack(0.0, t_h, t_ox, **charges)
    phi1, _ = solve_stack(1.0, t_h, t_ox, **charges)
    root = -phi0[surface] / (phi1[surface] - phi0[surface])
    return W_0 - W_S + root * HARTREE


def measured_eot(t_h, t_ox, k_h=K_HF):
    """Equivalent thickness from capacitance with a shorted silicon surface."""
    phi, _ = solve_stack(1.0, t_h, t_ox, k_h=k_h, silicon_k2=1e8)
    return K_OX * STEP / (k_h * (phi[0] - phi[1])) * BOHR_NM


def bevel(t_h, k_h=K_HF, **charges):
    """Measured thicknesses, flat-band data, fitted slope and W_eff."""
    x = np.array([measured_eot(t_h, t, k_h) for t in T_OX])
    v = np.array([flatband(t_h, t, k_h=k_h, **charges) for t in T_OX])
    slope, intercept = np.polyfit(x, v, 1)
    return x, v, slope, intercept + W_S


def sheet_energy(density, thickness):
    """4 pi N x / kappa_ox in eV, for cm^-2 and nm."""
    return (4 * np.pi * density * BOHR_CM**2 * thickness / BOHR_NM
            / K_OX * HARTREE)


def show(label, value, form, unit):
    print(f"{label}: {value:{form}} {unit}")


# Main result, equivalent thickness and choice of abscissa
x_h = K_OX * T_HF / K_HF
x, v, slope, w_eff = bevel(T_HF, n_i=N_I, n_s=N_S)
_, _, _, w_clean = bevel(T_HF, n_s=N_S)
shift = w_eff - w_clean
assert np.allclose(x, T_OX + x_h, atol=1e-5)
assert abs(slope + sheet_energy(N_S, 1.0)) < 1e-6
assert abs(w_clean - W_0) < 1e-6
assert abs(shift + sheet_energy(N_I, x_h)) < 1e-6
w_physical = np.polyfit(T_OX, v, 1)[1] + W_S
assert abs(w_physical - W_0 + sheet_energy(N_I + N_S, x_h)) < 1e-6

# Same equivalent thickness from another permittivity; then a thickness series
_, _, _, w_other = bevel(2.4, k_h=16.0, n_i=N_I, n_s=N_S)
assert abs(w_other - w_eff) < 1e-6
series_t = np.array([2.0, 3.0, 4.0])
series_x = K_OX * series_t / K_HF
series_w = np.array([bevel(t, n_i=N_I, n_s=N_S)[3] for t in series_t])
series_slope, recovered_w0 = np.polyfit(series_x, series_w, 1)
recovered_ni = -series_slope / sheet_energy(1.0, 1.0)
assert abs(recovered_ni / N_I - 1) < 1e-4
assert abs(recovered_w0 - W_0) < 1e-5

# A neutral dipole gives the same step for each hafnia thickness
dipole_density, dipole_cells = 2e13, 4
dipole = ((0, -dipole_density), (dipole_cells, dipole_density))
dipole_steps = np.array([bevel(t, extra=dipole)[3] - W_0 for t in series_t])
dipole_expected = -sheet_energy(dipole_density, dipole_cells * STEP_NM)
assert np.allclose(dipole_steps, dipole_expected, atol=1e-6)

# Bulk charge: quadratic thickness law in hafnia, curvature in oxide
bulk_h, bulk_ox = 1e18, 1e17
hafnia_shift = bevel(T_HF, bulk_h=bulk_h)[3] - W_0
assert abs(hafnia_shift
           + sheet_energy(bulk_h * T_HF * 1e-7, x_h / 2)) < 1e-6
double_shift = bevel(2 * T_HF, bulk_h=bulk_h)[3] - W_0
assert abs(double_shift / hafnia_shift - 4) < 1e-3
_, v_bulk, _, w_bulk = bevel(T_HF, bulk_ox=bulk_ox)
oxide_shift = w_bulk - W_0
curve = np.polyfit(x, v_bulk - W_0 + W_S, 2)
half_unit = sheet_energy(bulk_ox * 1e-7, 0.5)
assert np.allclose(curve, [-half_unit, 0.0, half_unit * x_h**2], atol=2e-6)

# Displaced and nonuniform interface charge
displacement = 0.25
moved = ((-round(displacement / STEP_NM), N_I),)
moved_change = bevel(T_HF, n_s=N_S, extra=moved)[3] - w_eff
assert abs(moved_change
           - sheet_energy(N_I, K_OX * displacement / K_HF)) < 1e-6
variation = 0.10
span = np.ptp(T_OX)
v_varied = [flatband(T_HF, t, n_s=N_S,
                     n_i=N_I * (1 + variation * (t - T_OX.mean()) / span))
            for t in T_OX]
varied_change = np.polyfit(x, v_varied, 1)[1] + W_S - w_eff
assert abs(varied_change
           - sheet_energy(N_I, x_h) * variation * x.mean() / span) < 1e-6

# An accumulation-layer offset in the abscissa and linear gate screening
accumulation = 0.30
offset_change = np.polyfit(x + accumulation, v, 1)[1] + W_S - w_eff
assert abs(offset_change - sheet_energy(N_S, accumulation)) < 1e-6
phi, surface = solve_stack(0.01, T_HF, 2.0)
displacement_field = K_OX * (phi[surface - 1] - phi[surface]) / STEP
assert abs(phi[surface] / (displacement_field * DEBYE / K_SI) - 1) < 1e-3
gate_length = 0.05
gate_change = -sheet_energy(N_I, K_OX * gate_length)


def surface_response(q, t_ox):
    """Silicon surface potential per interface charge at wavevector q."""
    ox = K_OX * q
    si = K_SI * np.sqrt(q*q + INV_DEBYE2)
    th, to = T_HF / BOHR_NM, t_ox / BOHR_NM
    tangent = np.tanh(q * to)
    lower = ox * (si + ox * tangent) / (ox + si * tangent)
    upper = K_HF * q / np.tanh(q * th)
    transfer = np.cosh(q * to) + si / ox * np.sinh(q * to)
    return 4 * np.pi / ((upper + lower) * transfer)


# Random discrete charges: Fourier response checked by the Poisson solver
for q_nm in (0.1, 0.5, 1.0):
    q = q_nm * BOHR_NM
    phi, surface = solve_stack(0.0, T_HF, 2.0, n_i=N_I, q=q)
    numerical = phi[surface] / (N_I * BOHR_CM**2)
    assert abs(numerical / surface_response(q, 2.0) - 1) < 5e-3


def potential_rms(t_ox):
    """Rms silicon surface potential in eV from uncorrelated N_i alone."""
    integral = quad(lambda q: q * surface_response(q, t_ox)**2 / (2*np.pi),
                    1e-8, 10 * BOHR_NM, epsabs=1e-10, limit=200)[0]
    return np.sqrt(N_I * BOHR_CM**2 * integral) * HARTREE


rms_thin, rms_thick = potential_rms(2.0), potential_rms(8.0)

# Tunnelling exponent checked by matching waves at a rectangular barrier
mass, barrier, attempt_time = 0.5, 3.1, 1e-13
decay = np.sqrt(2 * mass * barrier / HARTREE)


def transmission(thickness):
    wave = np.sqrt(2 * mass * 0.1 / HARTREE)
    fall = np.exp(-decay * thickness / BOHR_NM)
    matrix = np.array([
        [-1, 1, fall, 0],
        [1j * wave, -decay, decay * fall, 0],
        [0, fall, 1, -1],
        [0, -decay * fall, decay, -1j * wave]], dtype=complex)
    answer = np.linalg.solve(matrix, [1, 1j * wave, 0, 0])
    return abs(answer[3])**2


log_ratio = np.log(transmission(1.0) / transmission(2.0))
assert abs(log_ratio / (2 * decay / BOHR_NM) - 1) < 1e-4
trap_time = attempt_time * np.exp(2 * decay * np.array([2.0, 8.0]) / BOHR_NM)

# Fields at flat band and with one volt more across the thinnest insulators
phi_zero, surface = solve_stack(0.0, T_HF, 2.0, n_i=N_I, n_s=N_S)
gate_fb = (flatband(T_HF, 2.0, n_i=N_I, n_s=N_S) - W_0 + W_S) / HARTREE
phi_fb, surface = solve_stack(gate_fb, T_HF, 2.0, n_i=N_I, n_s=N_S)
field_h = abs(phi_fb[1] - phi_fb[0]) / STEP * FIELD_MV_CM
field_ox = abs(phi_fb[surface] - phi_fb[surface-1]) / STEP * FIELD_MV_CM
unit = 4 * np.pi * BOHR_CM**2 * FIELD_MV_CM
assert abs(field_h - unit * (N_I + N_S) / K_HF) < 1e-5
assert abs(field_ox - unit * N_S / K_OX) < 1e-5
bias_field_ox = 10.0 / x[0]
bias_field_h = bias_field_ox * K_OX / K_HF
break_h, break_ox = 4.0, 10.0
assert field_h + bias_field_h < break_h
assert field_ox + bias_field_ox < break_ox

wafer_mm, pad_mm = 100.0, 0.1
pad_spread = abs(slope) * span * pad_mm / wafer_mm
temperature_change = silicon_work_function(400.0) - W_S

print(f"Permittivities SiO2, HfO2, Si: {K_OX}, {K_HF}, {K_SI} (relative)")
show("Hafnia thickness", T_HF, ".2f", "nm")
show("Interface charge N_i", N_I, ".2e", "cm^-2")
show("Silicon-side charge N_s", N_S, ".2e", "cm^-2")
show("Gate work function W_0", W_0, ".3f", "eV")
print(f"Si affinity and gap: {AFFINITY:.2f}, {GAP:.2f} eV")
print(f"Acceptors, valence states: {ACCEPTORS:.1e}, "
      f"{N_VALENCE_300:.1e} cm^-3")
show("Temperature", TEMPERATURE, ".0f", "K")
show("Silicon work function", W_S, ".4f", "eV")
print(f"Hafnia equivalent thickness: {x_h:.4f} nm = {10*x_h:.3f} angstrom")
for t, thickness, voltage in zip(T_OX, x, v):
    print(f"Oxide {t:.1f} nm: total EOT {thickness:.4f} nm, "
          f"V_FB {voltage:.5f} V")
show("Line slope", slope, ".5f", "V/nm")
show("W_eff without N_i", w_clean, ".4f", "eV")
show("W_eff with N_i", w_eff, ".4f", "eV")
show("Intercept shift from N_i", shift, ".4f", "eV")
print(f"Shift per hafnia EOT: {shift/x_h:.4f} eV/nm = "
      f"{shift/x_h/10:.5f} eV/angstrom")
show("W from intercept at zero SiO2", w_physical, ".4f", "eV")
show("W_eff, 2.4 nm layer with permittivity 16", w_other, ".4f", "eV")
for t, thickness, work in zip(series_t, series_x, series_w):
    print(f"Hafnia {t:.1f} nm: EOT {thickness:.3f} nm, W_eff {work:.4f} eV")
show("Recovered N_i", recovered_ni, ".3e", "cm^-2")
show("Recovered W_0", recovered_w0, ".4f", "eV")
print(f"Test dipole: {dipole_density:.1e} cm^-2, "
      f"separation {dipole_cells*STEP_NM:.2f} nm")
print("Dipole shifts for 2, 3, 4 nm hafnia: "
      + ", ".join(f"{value:.4f}" for value in dipole_steps) + " eV")
print(f"Hafnia bulk {bulk_h:.1e} cm^-3: shift {hafnia_shift:.5f} eV")
show("Bulk shift ratio on doubling hafnia", double_shift/hafnia_shift,
     ".3f", "(ratio)")
print(f"Oxide bulk {bulk_ox:.1e} cm^-3: line-fit shift {oxide_shift:.5f} eV")
print(f"N_i moved {displacement:.2f} nm into hafnia: "
      f"change {moved_change:.5f} eV")
print(f"N_i rising {100*variation:.0f}% of mean over bevel: "
      f"change {varied_change:.5f} eV")
print(f"Accumulation offset {accumulation:.2f} nm EOT: "
      f"change {offset_change:.5f} eV")
print(f"Gate screening {gate_length:.2f} nm (rough): "
      f"change {gate_change:.4f} eV")
print(f"Surface rms from random N_i, 2 and 8 nm oxide: {rms_thin:.4f}, "
      f"{rms_thick:.4f} eV")
show("Fixed-gap Si work-function change, 300 to 400 K", temperature_change,
     ".4f", "eV")
print(f"Bevel length and pad width: {wafer_mm:.0f}, {pad_mm:.1f} mm")
show("V_FB spread across pad", pad_spread, ".6f", "V")
print(f"Flat-band fields HfO2, SiO2: {field_h:.3f}, {field_ox:.3f} MV/cm")
print(f"Added by 1 V across thinnest insulators, HfO2, SiO2: "
      f"{bias_field_h:.3f}, {bias_field_ox:.3f} MV/cm")
print(f"Rough breakdown HfO2, SiO2: {break_h:.0f}, {break_ox:.0f} MV/cm")
print(f"Tunnel barrier, mass: {barrier:.1f} eV, {mass:.1f} electron masses")
show("Rough attempt time", attempt_time, ".1e", "s")
print(f"Rough trap escape to silicon, 2 and 8 nm oxide: {trap_time[0]:.2e}, "
      f"{trap_time[1]:.2e} s")
print("checks complete")
```

It prints:

```
Permittivities SiO2, HfO2, Si: 3.9, 20.0, 11.7 (relative)
Hafnia thickness: 3.00 nm
Interface charge N_i: 5.00e+12 cm^-2
Silicon-side charge N_s: 5.00e+11 cm^-2
Gate work function W_0: 4.600 eV
Si affinity and gap: 4.05, 1.12 eV
Acceptors, valence states: 1.0e+17, 3.0e+19 cm^-3
Temperature: 300 K
Silicon work function: 5.0225 eV
Hafnia equivalent thickness: 0.5850 nm = 5.850 angstrom
Oxide 2.0 nm: total EOT 2.5850 nm, V_FB -0.61823 V
Oxide 4.0 nm: total EOT 4.5850 nm, V_FB -0.66463 V
Oxide 6.0 nm: total EOT 6.5850 nm, V_FB -0.71102 V
Oxide 8.0 nm: total EOT 8.5850 nm, V_FB -0.75742 V
Line slope: -0.02320 V/nm
W_eff without N_i: 4.6000 eV
W_eff with N_i: 4.4643 eV
Intercept shift from N_i: -0.1357 eV
Shift per hafnia EOT: -0.2320 eV/nm = -0.02320 eV/angstrom
W from intercept at zero SiO2: 4.4507 eV
W_eff, 2.4 nm layer with permittivity 16: 4.4643 eV
Hafnia 2.0 nm: EOT 0.390 nm, W_eff 4.5095 eV
Hafnia 3.0 nm: EOT 0.585 nm, W_eff 4.4643 eV
Hafnia 4.0 nm: EOT 0.780 nm, W_eff 4.4190 eV
Recovered N_i: 5.000e+12 cm^-2
Recovered W_0: 4.6000 eV
Test dipole: 2.0e+13 cm^-2, separation 0.20 nm
Dipole shifts for 2, 3, 4 nm hafnia: -0.1856, -0.1856, -0.1856 eV
Hafnia bulk 1.0e+18 cm^-3: shift -0.00407 eV
Bulk shift ratio on doubling hafnia: 4.000 (ratio)
Oxide bulk 1.0e+17 cm^-3: line-fit shift 0.00616 eV
N_i moved 0.25 nm into hafnia: change 0.01131 eV
N_i rising 10% of mean over bevel: change 0.01263 eV
Accumulation offset 0.30 nm EOT: change 0.00696 eV
Gate screening 0.05 nm (rough): change -0.0452 eV
Surface rms from random N_i, 2 and 8 nm oxide: 0.0217, 0.0061 eV
Fixed-gap Si work-function change, 300 to 400 K: -0.0640 eV
Bevel length and pad width: 100, 0.1 mm
V_FB spread across pad: 0.000139 V
Flat-band fields HfO2, SiO2: 0.498, 0.232 MV/cm
Added by 1 V across thinnest insulators, HfO2, SiO2: 0.754, 3.868 MV/cm
Rough breakdown HfO2, SiO2: 4, 10 MV/cm
Tunnel barrier, mass: 3.1 eV, 0.5 electron masses
Rough attempt time: 1.0e-13 s
Rough trap escape to silicon, 2 and 8 nm oxide: 1.20e-02, 2.09e+31 s
checks complete
```
